# Why Steeper Spiral Hillocks Overrun Shallower Neighbours: a numerical check

```python
"""
Result under test: when two spiral hillocks have equal step speed v and slopes
p1 > p2, the valley on their line of centres moves towards hillock 2 at
    V = v (p1 - p2) / (p1 + p2).
Slope p = h / w, with h the step height and w the terrace width.
For unequal step speeds v1, v2: V = (p1 v1 - p2 v2) / (p1 + p2).
s is the adatom reach (diffusion length before re-evaporation).
Example lengths are in nm and times in s. The field model of rotating
spirals uses its own grid length and time units.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough model inputs for hot molecular-beam epitaxy of GaN
height = 0.26
w1, w2 = 75.0, 150.0
v = 40.0
distance = 5000.0
reach = 20.0
temperature = 1070.0
cooling = 50.0
energy_difference = 1.5   # desorption minus diffusion barrier, eV
p1, p2 = height / w1, height / w2


def valley_speed(slope1, slope2, speed1, speed2):
    return (slope1 * speed1 - slope2 * speed2) / (slope1 + slope2)


def coupled_speed(width, s):
    return v * np.tanh(width / (2 * s))


V = valley_speed(p1, p2, v, v)


# ---- Individual steps that move and annihilate in pairs ----
def simulate_steps(width1, width2, s, events=60):
    """Measured valley speed; each step is fed by its two terraces."""
    left = -(np.arange(60) + 0.5) * width1
    right = (np.arange(60) + 0.5) * width2
    source1, source2 = left[-1], right[-1]
    dt, time, record = 1.0 / v, 0.0, []
    while len(record) < events:
        valley = right[0] - left[0]
        gaps1 = np.concatenate(([valley], left[:-1] - left[1:], [width1]))
        gaps2 = np.concatenate(([valley], right[1:] - right[:-1], [width2]))
        feed1 = np.tanh(gaps1 / (2 * s))
        feed2 = np.tanh(gaps2 / (2 * s))
        left = left + dt * v * (feed1[:-1] + feed1[1:]) / 2
        right = right - dt * v * (feed2[:-1] + feed2[1:]) / 2
        time += dt
        if left[-1] - source1 >= width1:
            left = np.append(left, left[-1] - width1)
        if source2 - right[-1] >= width2:
            right = np.append(right, right[-1] + width2)
        if left[0] >= right[0]:
            record.append((time, (left[0] + right[0]) / 2))
            left, right = left[1:], right[1:]
    record = np.array(record[10:])
    return np.polyfit(record[:, 0], record[:, 1], 1)[0]


free_runs = []
for a, b in ((w1, w2), (100.0, 150.0), (60.0, 180.0)):
    measured = simulate_steps(a, b, 0.5)
    expected = valley_speed(height / a, height / b, v, v)
    # finite time step: one nm of travel per update
    assert abs(measured / expected - 1) < 0.02, (a, b, measured, expected)
    free_runs.append((a, b, measured, expected))

V_coupled = valley_speed(p1, p2, coupled_speed(w1, reach),
                         coupled_speed(w2, reach))
V_coupled_sim = simulate_steps(w1, w2, reach)
assert abs(V_coupled_sim / V_coupled - 1) < 0.04, (V_coupled_sim, V_coupled)

# ---- Terrace diffusion equation: s^2 n'' - n + 1 = 0, n = 0 at steps ----
for width in (w1, w2):
    points = 4001
    dx = width / (points - 1)
    inner = points - 2
    bands = np.zeros((3, inner))
    bands[0, 1:] = bands[2, :-1] = -(reach / dx) ** 2
    bands[1] = 1 + 2 * (reach / dx) ** 2
    density = np.zeros(points)
    density[1:-1] = solve_banded((1, 1), bands, np.ones(inner))
    captured = width - dx * np.sum(density)   # arrivals minus re-evaporation
    assert abs(captured / (2 * reach * np.tanh(width / (2 * reach))) - 1) < 1e-4


# ---- Layers spreading at speed v from two sources on a line ----
cell = 10.0
dt = cell / v
x = np.arange(0.0, 12000.0 + cell, cell)
core2 = int(round(distance / cell))
z = np.zeros_like(x)
meeting_sim, burial_sim = None, None
valley_record, far_record = [], []
for n in range(1, int(round(350 / dt)) + 1):
    t = n * dt
    spread = z.copy()
    spread[1:] = np.maximum(spread[1:], z[:-1])
    spread[:-1] = np.maximum(spread[:-1], z[1:])
    own1, own2 = z[0] + p1 * v * dt, z[core2] + p2 * v * dt
    if burial_sim is None and spread[core2] > own2 + 1e-9:
        burial_sim = t
    spread[0] = max(spread[0], own1)
    spread[core2] = max(spread[core2], own2)
    z = spread
    if meeting_sim is None and z[:core2 + 1].min() > 1e-9:
        meeting_sim = t
    if 80 < t < 230:
        valley_record.append((t, x[np.argmin(z[:core2 + 1])]))
    if t > 290:
        steep = -np.diff(z) / cell > (p1 + p2) / 2
        far_record.append((t, x[:-1][steep].max()))
meeting = distance / (2 * v)
burial = p1 * distance / ((p1 - p2) * v)
V_layers = np.polyfit(*np.array(valley_record).T, 1)[0]
V_far = np.polyfit(*np.array(far_record).T, 1)[0]
assert abs(meeting_sim - meeting) < 3 * dt
assert abs(burial_sim - burial) < 3 * dt
assert abs(V_layers / V - 1) < 0.02
assert abs(V_far / v - 1) < 0.02


# ---- Boundary off the line of centres ----
def height_difference(point, t):
    r1 = np.hypot(point[0], point[1])
    r2 = np.hypot(point[0] - distance, point[1])
    return p1 * (v * t - r1) - p2 * (v * t - r2)


t_off, angle = 150.0, np.radians(15.0)
ray = np.array([np.cos(angle), np.sin(angle)])
radius = brentq(lambda r: height_difference(r * ray, t_off), 3000.0, 6000.0)
point = radius * ray
from2 = point - np.array([distance, 0.0])
e2 = from2 / np.hypot(*from2)
gradient = p1 * ray - p2 * e2
normal = gradient / np.hypot(*gradient)
V_off = v * (p1 - p2) / np.hypot(*gradient)
shifts = [brentq(lambda q: height_difference(point + q * normal, t_off + d),
                 -100.0, 100.0) for d in (-0.5, 0.5)]
assert abs((shifts[1] - shifts[0]) / V_off - 1) < 1e-3
assert V_off > V

# ---- Field model with real rotating spirals ----
# u is the height in steps; the periodic force favours complete layers and
# its phase winds once per step attached to a dislocation.
pinning = 1 / (2 * np.pi)
drive = 0.8 * pinning
tick = 0.2


def advance(u, phase):
    q = np.pad(u, 1, mode="edge")
    laplacian = (q[2:, 1:-1] + q[:-2, 1:-1] + q[1:-1, 2:]
                 + q[1:-1, :-2] - 4 * u)
    return u + tick * (laplacian - pinning * np.sin(2 * np.pi * (u - phase))
                       + drive)


front = np.zeros((1, 220))
front[0, :40] = 1.0
for n in range(600):
    if n == 150:
        area_start = front.sum()
    front = advance(front, 0.0)
front_speed = (front.sum() - area_start) / (450 * tick)

span = 160
gx = np.arange(230) - 29.5
gy = np.arange(100) - 49.5
X, Y = np.meshgrid(gx, gy)
phase = (2 * np.arctan2(Y, X) + np.arctan2(Y, X - span)) / (2 * np.pi) - 0.5
row = int(np.argmin(abs(gy - 0.5)))
col1 = int(np.argmin(abs(gx - 0.5)))
col2 = int(np.argmin(abs(gx - span - 0.5)))
between = (gx > 8) & (gx < span - 8)
field = np.zeros_like(X)
history = []
for n in range(4500):
    field = advance(field, phase)
    if n % 5 == 4:
        line = field[row, between]
        low = line.min()
        centre = gx[between][line < low + 0.5].mean()
        history.append(((n + 1) * tick, field[row, col1], field[row, col2],
                        low, centre))
history = np.array(history)
times = history[:, 0]


def rise_rate(column, start, end):
    """Layers per unit time from the first and last whole-layer crossing."""
    use = (times >= start) & (times <= end)
    h = np.maximum.accumulate(history[use, column])
    levels = np.arange(np.ceil(h[0]), np.floor(h[-1]) + 1)
    crossing = np.interp(levels, h, times[use])
    return (len(levels) - 1) / (crossing[-1] - crossing[0])


rate1 = rise_rate(1, 200, 900)
rate2_early = rise_rate(2, 100, 280)
rate2_late = rise_rate(2, 700, 900)
arrived = np.where((history[:, 4] > 0.85 * span) & (times > 100))[0]
assert len(arrived) > 0
last = arrived[0]
usable = history[:last]
usable = usable[(usable[:, 3] > 1.0) & (usable[:, 4] > 0.5 * span)]
layer = np.round(usable[:, 3])
groups = np.array([usable[layer == m][:, [0, 4]].mean(axis=0)
                   for m in np.unique(layer)])
assert len(groups) >= 4
V_spiral = np.polyfit(groups[:, 0], groups[:, 1], 1)[0]
V_spiral_law = front_speed * (rate1 - rate2_early) / (rate1 + rate2_early)
assert rate1 > 1.3 * rate2_early
assert abs(rate2_late / rate1 - 1) < 0.05, (rate2_late, rate1)
# few discrete jumps, curved steps and a coarse grid limit this comparison
assert abs(V_spiral / V_spiral_law - 1) < 0.12, (V_spiral, V_spiral_law)

# ---- Sizes of neglected effects ----
cold = temperature - cooling
reach_cold = reach * np.exp(energy_difference * charge / (2 * boltzmann)
                            * (1 / cold - 1 / temperature))
fraction_cold = valley_speed(p1, p2, coupled_speed(w1, reach_cold),
                             coupled_speed(w2, reach_cold)) / v
V_directional = valley_speed(p1, p2, 0.9 * v, v)
critical_radius = w2 / 19     # usual estimate for a one-arm spiral
curvature_loss = critical_radius / (distance / 2)
beam_excess = v * height / (2 * reach)
R1, R2 = p1 * v, p2 * v

print(f"step height {height} nm; terrace widths {w1:.0f}, {w2:.0f} nm")
print(f"step speed {v:.0f} nm/s; core distance {distance:.0f} nm")
print(f"slopes p1, p2: {p1:.6f}, {p2:.6f}")
print(f"slope angles: {np.degrees(np.arctan(p1)):.3f}, "
      f"{np.degrees(np.arctan(p2)):.3f} degrees")
print(f"growth rates R1, R2: {R1:.4f}, {R2:.4f} nm/s")
print(f"growth rates R1, R2: {3.6*R1:.3f}, {3.6*R2:.3f} um/h")
print(f"slope difference over sum: {(p1-p2)/(p1+p2):.4f}")
print(f"valley speed V: {V:.3f} nm/s = {3.6*V:.1f} um/h")
print(f"step arrivals at valley from 1, 2: {(v-V)/w1:.4f}, "
      f"{(v+V)/w2:.4f} per s")
for a, b, measured, expected in free_runs:
    print(f"moving steps, widths {a:.0f}/{b:.0f} nm: V {measured:.3f}, "
          f"law {expected:.3f} nm/s")
print(f"meeting time: formula {meeting:.2f}, layers {meeting_sim:.2f} s")
print(f"burial time: formula {burial:.2f}, layers {burial_sim:.2f} s")
print(f"height of hillock 1 at burial: {R1*burial:.2f} nm")
print(f"valley speed from spreading layers: {V_layers:.3f} nm/s")
print(f"boundary speed beyond core 2: {V_far:.3f} nm/s")
print(f"off-axis point at {t_off:.0f} s: x {point[0]:.0f}, "
      f"y {point[1]:.0f} nm")
print(f"off-axis normal speed: formula {V_off:.3f}, "
      f"roots {shifts[1]-shifts[0]:.3f} nm/s")
print("Field model of spirals (grid length and time units)")
print(f"straight-front speed: {front_speed:.4f}")
print(f"rise rate core 1: {rate1:.5f} layers per time")
print(f"rise rate core 2 before, after burial: {rate2_early:.5f}, "
      f"{rate2_late:.5f} layers per time")
print(f"valley speed: measured {V_spiral:.4f}, law {V_spiral_law:.4f}")
print("Neglected effects in the example")
print(f"assumed adatom reach: {reach:.0f} nm at {temperature:.0f} K")
print(f"net beam excess over evaporation: {beam_excess:.3f} nm/s")
print(f"coupled step speeds: {coupled_speed(w1, reach):.3f}, "
      f"{coupled_speed(w2, reach):.3f} nm/s")
print(f"V with coupling: formula {V_coupled:.3f}, "
      f"moving steps {V_coupled_sim:.3f} nm/s")
print(f"change of V by coupling: {100*(V_coupled/V-1):.1f} percent")
for s in (5.0, 50.0, 100.0, 1000.0):
    value = valley_speed(p1, p2, coupled_speed(w1, s), coupled_speed(w2, s))
    print(f"V/v0 from uniform-flank formula at reach {s:.0f} nm: {value/v:.5f}")
print(f"assumed barrier difference (too large for this reach at equal attempt frequencies): {energy_difference:.1f} eV")
print(f"reach at {cold:.0f} K: {reach_cold:.1f} nm; "
      f"V/v0 {fraction_cold:.4f} (at {temperature:.0f} K {V_coupled/v:.4f})")
print(f"V if steps and source of hillock 1 are 10 percent slower: "
      f"{V_directional:.3f} nm/s")
print(f"speed ratio v1/v2 that stops the valley at fixed slopes: {p2/p1:.3f}")
print(f"critical radius estimate for a one-arm spiral: {critical_radius:.2f} nm")
print(f"curvature slowing at half distance for a one-arm spiral: {100*curvature_loss:.2f} percent")
print(f"valley jump per annihilated pair: {(w2-w1)/2:.1f} nm")
print("verified")
```

It prints:

```
step height 0.26 nm; terrace widths 75, 150 nm
step speed 40 nm/s; core distance 5000 nm
slopes p1, p2: 0.003467, 0.001733
slope angles: 0.199, 0.099 degrees
growth rates R1, R2: 0.1387, 0.0693 nm/s
growth rates R1, R2: 0.499, 0.250 um/h
slope difference over sum: 0.3333
valley speed V: 13.333 nm/s = 48.0 um/h
step arrivals at valley from 1, 2: 0.3556, 0.3556 per s
moving steps, widths 75/150 nm: V 13.333, law 13.333 nm/s
moving steps, widths 100/150 nm: V 8.000, law 8.000 nm/s
moving steps, widths 60/180 nm: V 20.000, law 20.000 nm/s
meeting time: formula 62.50, layers 62.75 s
burial time: formula 250.00, layers 250.25 s
height of hillock 1 at burial: 34.67 nm
valley speed from spreading layers: 13.341 nm/s
boundary speed beyond core 2: 40.000 nm/s
off-axis point at 150 s: x 3690, y 989 nm
off-axis normal speed: formula 14.645, roots 14.645 nm/s
Field model of spirals (grid length and time units)
straight-front speed: 0.6763
rise rate core 1: 0.04967 layers per time
rise rate core 2 before, after burial: 0.03004, 0.04967 layers per time
valley speed: measured 0.1616, law 0.1665
Neglected effects in the example
assumed adatom reach: 20 nm at 1070 K
net beam excess over evaporation: 0.260 nm/s
coupled step speeds: 38.162, 39.956 nm/s
V with coupling: formula 12.123, moving steps 12.123 nm/s
change of V by coupling: -9.1 percent
V/v0 from uniform-flank formula at reach 5 nm: 0.33333
V/v0 from uniform-flank formula at reach 50 nm: 0.12172
V/v0 from uniform-flank formula at reach 100 nm: 0.02719
V/v0 from uniform-flank formula at reach 1000 nm: 0.00004
assumed barrier difference (too large for this reach at equal attempt frequencies): 1.5 eV
reach at 1020 K: 29.8 nm; V/v0 0.2381 (at 1070 K 0.3031)
V if steps and source of hillock 1 are 10 percent slower: 10.667 nm/s
speed ratio v1/v2 that stops the valley at fixed slopes: 0.500
critical radius estimate for a one-arm spiral: 7.89 nm
curvature slowing at half distance for a one-arm spiral: 0.32 percent
valley jump per annihilated pair: 37.5 nm
verified
```
